# Why two impedance arcs do not identify grains and grain boundaries: verification in Python

```python
# Result under test: a two-arc ceramic spectrum at one thickness is the same
# for any electrode share f of the second arc, if boundaries and electrodes
# have equal RC products; thickness scaling then reveals f, provided that the
# electrode response does not depend on L:
#   R2(L)/R2(L0) = C2(L0)/C2(L) = f + (1-f)*L/L0, with R1 proportional to L.
# R1,C1: bulk arc; R2,C2: second arc; L: ceramic thickness; L0: reference.
# f=0: all grain boundaries; f=1: all electrodes. Lengths in cm, ohm, farad.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import least_squares

EPS0 = const.epsilon_0 / 100.0          # F/cm
TEMPERATURE = 500.0                     # K
AREA = 0.5                              # cm2
L0 = 0.1                                # cm
PITCH = 10e-4                           # grain plus one boundary, cm
BOUNDARY = 50e-7                        # boundary thickness, cm
RHO_GRAIN, RHO_BOUNDARY = 1e6, 5e8      # ohm cm
EPS_CERAMIC, EPS_CONTACT = 170.0, 10.0
THICKNESSES = np.array([0.05, 0.1, 0.2])
SHARES = [0.0, 0.4, 1.0]
NOISE = 0.005
freqs = np.logspace(0, 6, 49)

# Contact layers designed to replace all boundaries at thickness L0
n0 = round(L0 / PITCH)
CONTACT = EPS_CONTACT / EPS_CERAMIC * n0 * BOUNDARY   # both contacts, cm
RHO_CONTACT = RHO_BOUNDARY * EPS_CERAMIC / EPS_CONTACT

# Lumped elements at L0
R1 = RHO_GRAIN * n0 * (PITCH - BOUNDARY) / AREA
C1 = EPS_CERAMIC * EPS0 * AREA / (n0 * (PITCH - BOUNDARY))
R2 = RHO_BOUNDARY * n0 * BOUNDARY / AREA
C2 = EPS_CERAMIC * EPS0 * AREA / (n0 * BOUNDARY)


def layer_stack(share, length, pitch=PITCH, boundary=BOUNDARY):
    """Layers (thickness, conductivity, permittivity) from plate to plate."""
    bulk_factor = (PITCH - BOUNDARY * (1 - share)) / (PITCH - BOUNDARY)
    width = boundary * (1 - share)
    grain = (pitch - width, bulk_factor / RHO_GRAIN,
             bulk_factor * EPS_CERAMIC)
    wall = (width, 1 / RHO_BOUNDARY, EPS_CERAMIC)
    contact = (share * CONTACT / 2, 1 / RHO_CONTACT, EPS_CONTACT)
    layers = [contact] + [grain, wall] * round(length / pitch) + [contact]
    return np.array([layer for layer in layers if layer[0] > 0])


def field_impedance(layers, frequencies):
    """Solve current continuity at all interfaces for 1 A injected."""
    result = []
    for frequency in frequencies:
        omega = 2 * np.pi * frequency
        g = AREA * (layers[:, 1] + 1j * omega * EPS0 * layers[:, 2])
        g = g / layers[:, 0]
        band = np.zeros((3, len(g)), complex)
        band[1] = g
        band[1, 1:] += g[:-1]
        band[0, 1:] = -g[:-1]
        band[2, :-1] = -g[:-1]
        source = np.zeros(len(g), complex)
        source[0] = 1.0
        result.append(solve_banded((1, 1), band, source)[0])
    return np.array(result)


def arc(resistance, tau, frequencies):
    return resistance / (1 + 2j * np.pi * frequencies * tau)


def scaled_formula(share, length, frequencies):
    ratio = length / L0
    return (arc(R1 * ratio, R1 * C1, frequencies)
            + arc(R2 * (share + (1 - share) * ratio), R2 * C2, frequencies))


def relative_gap(a, b):
    return np.max(np.abs(a - b) / np.abs(b))


def fit_two_arcs(spectrum):
    """Return R1, C1, R2, C2; arc 1 is the faster one."""
    def residual(p):
        q = np.exp(p)
        model = arc(q[0], q[1], freqs) + arc(q[2], q[3], freqs)
        misfit = (model - spectrum) / np.abs(spectrum)
        return np.concatenate([misfit.real, misfit.imag])
    half = spectrum[0].real / 2
    start = np.log([half, 1e-5, half, 1e-2])
    fit = least_squares(residual, start, xtol=1e-12, ftol=1e-12)
    q = np.exp(fit.x)
    if q[1] > q[3]:
        q = q[[2, 3, 0, 1]]
    return np.array([q[0], q[1] / q[0], q[2], q[3] / q[2]])


# Equality at L0 and scaling law at other thicknesses, from the field solver
clean = {(s, L): field_impedance(layer_stack(s, L), freqs)
         for s in SHARES for L in THICKNESSES}
equality_gap = max(relative_gap(clean[s, L0], clean[0.0, L0])
                   for s in SHARES)
assert equality_gap < 1e-6
for (s, L), spectrum in clean.items():
    assert relative_gap(spectrum, scaled_formula(s, L, freqs)) < 1e-6
thick_gap = relative_gap(clean[1.0, 0.2], clean[0.0, 0.2])
assert thick_gap > 0.3

# Electrode impedance from two thicknesses, without a circuit model
La, Lb = THICKNESSES[0], THICKNESSES[2]
extracted = (Lb * clean[0.4, La] - La * clean[0.4, Lb]) / (Lb - La)
contact_only = np.array([(0.4 * CONTACT, 1 / RHO_CONTACT, EPS_CONTACT)])
direct_contact = field_impedance(contact_only, freqs)
extraction_gap = np.max(np.abs(extracted - direct_contact)) / R2
assert extraction_gap < 1e-6

# Fits to noisy spectra, then the share from the thickness intercept
rng = np.random.default_rng(7)
fits, share_from_r, share_from_c = {}, {}, {}
for s in SHARES:
    rows = []
    for L in THICKNESSES:
        noise = rng.normal(size=49) + 1j * rng.normal(size=49)
        rows.append(fit_two_arcs(clean[s, L] * (1 + NOISE * noise)))
    fits[s] = np.array(rows)
    for column, store in ((fits[s][:, 2], share_from_r),
                          (1 / fits[s][:, 3], share_from_c)):
        slope, intercept = np.polyfit(THICKNESSES / L0, column, 1)
        store[s] = intercept / (slope + intercept)
    assert abs(share_from_r[s] - s) < 0.02
    assert abs(share_from_c[s] - s) < 0.03
    peak = 1 / (2 * np.pi * fits[s][:, 2] * fits[s][:, 3])
    assert np.ptp(peak) / np.mean(peak) < 0.03   # noise-limited constancy
    assert np.allclose(fits[s][:, 0] / THICKNESSES, R1 / L0, rtol=0.02)

# Thickness cannot tell fine thin-walled from coarse thick-walled ceramics
for L in THICKNESSES:
    coarse = field_impedance(
        layer_stack(0.0, L, 2 * PITCH, 2 * BOUNDARY), freqs)
    assert relative_gap(coarse, clean[0.0, L]) < 1e-6
# Doubling grain size alone halves the boundary arc, not the electrode arc
grain_test = {s: fit_two_arcs(field_impedance(
    layer_stack(s, L0, 2 * PITCH), freqs))[2] for s in (0.0, 1.0)}
assert abs(grain_test[0.0] / R2 - 0.5) < 1e-3
assert abs(grain_test[1.0] / R2 - 1.0) < 1e-3


def brick_impedance(frequency):
    """One eighth of a cubic brick with walls on all sides, in 3D."""
    omega = 2 * np.pi * frequency
    half_grain = (PITCH - BOUNDARY) / 2
    marks = np.array([0, .4, .7, .85, .93, .97, .99, 1.0])
    edges = np.concatenate([half_grain * marks,
                            half_grain + BOUNDARY / 2 * np.array([.5, 1])])
    h = np.diff(edges)
    inside = edges[1:] <= half_grain * (1 + 1e-9)
    grain = (inside[:, None, None] & inside[None, :, None]
             & inside[None, None, :])
    displacement = 1j * omega * EPS0 * EPS_CERAMIC
    kappa = np.where(grain, 1 / RHO_GRAIN, 1 / RHO_BOUNDARY) + displacement
    m = len(h)
    index = np.arange(m**3).reshape(m, m, m)
    matrix = np.zeros((m**3, m**3), complex)
    face = np.outer(h, h)
    for axis in range(3):
        k = np.moveaxis(kappa, axis, 0)
        idx = np.moveaxis(index, axis, 0)
        half = h[:, None, None] / (2 * k)
        g = (face / (half[:-1] + half[1:])).ravel()
        a, b = idx[:-1].ravel(), idx[1:].ravel()
        np.add.at(matrix, (a, a), g)
        np.add.at(matrix, (b, b), g)
        matrix[a, b] -= g
        matrix[b, a] -= g
    # The last axis carries the current between two equipotential planes
    top, bottom = (face / half[0]).ravel(), (face / half[-1]).ravel()
    first, last = idx[0].ravel(), idx[-1].ravel()
    matrix[first, first] += top
    matrix[last, last] += bottom
    source = np.zeros(m**3, complex)
    source[first] = top
    potential = np.linalg.solve(matrix, source)
    current = np.sum(top * (1 - potential[first]))
    return (2 * L0 / PITCH) / (AREA / (PITCH / 2)**2) / current


brick_freqs = np.logspace(0, 6, 9)
brick = np.array([brick_impedance(x) for x in brick_freqs])
brick_gap = relative_gap(brick, scaled_formula(0.0, L0, brick_freqs))
assert brick_gap < 0.03

# Sizes of other neglected effects
kt_ev = const.k * TEMPERATURE / const.e
activation = 1.0                        # eV, rough boundary value
warmer = np.exp(activation * const.e / const.k
                * (1 / (TEMPERATURE + 1) - 1 / TEMPERATURE))
r_thin, r_thick = R2 * La / L0, R2 * Lb / L0 * warmer
false_share = (Lb * r_thin - La * r_thick) / (Lb - La) / R2
stray = 1e-12 / (C1 * L0 / Lb)
amplitude = 0.020                       # V
v_arc = amplitude * R2 / (R1 + R2)
v_boundary, v_contact = v_arc / n0, v_arc / 2
contact_field = v_contact / (CONTACT / 2)
x = np.logspace(-3, 3, 6001)            # angular frequency times mean tau
merged = 0.5 / (1 + 1j * x * 2**0.5) + 0.5 / (1 + 1j * x / 2**0.5)
merged_apex = np.max(-merged.imag)
spread = 0.020                          # eV, standard deviation of barriers
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
r = np.exp(spread / kt_ev * nodes)
varied = (weights * r / (1 + 1j * x[:, None] * r)).sum(axis=1)
spread_apex = np.max(-varied.imag) / np.sum(weights * r)
assert merged_apex < 0.5 and spread_apex < 0.5

print(f"Temperature {TEMPERATURE:.0f} K; area {AREA} cm2")
print(f"Reference thickness {L0*10:.1f} mm; boundaries {n0}")
print(f"Grain pitch {PITCH*1e4:.0f} um; boundary {BOUNDARY*1e7:.0f} nm")
print(f"Resistivity grain {RHO_GRAIN:.1e}, boundary "
      f"{RHO_BOUNDARY:.1e} ohm cm")
print(f"Permittivity ceramic {EPS_CERAMIC:.0f}, contact {EPS_CONTACT:.0f}")
print(f"Each contact layer {CONTACT/2*1e7:.1f} nm")
print(f"Contact resistivity {RHO_CONTACT:.2e} ohm cm")
print(f"Bulk rescaling for f=1: {PITCH/(PITCH-BOUNDARY):.5f}")
print(f"At L0: R1 {R1/1e3:.1f} kohm, C1 {C1*1e12:.2f} pF")
print(f"At L0: R2 {R2/1e3:.1f} kohm, C2 {C2*1e9:.2f} nF")
print(f"Peak frequencies: {1/(2*np.pi*R1*C1):.0f} Hz and "
      f"{1/(2*np.pi*R2*C2):.2f} Hz")
print(f"Largest relative spectrum gap at 1 mm: {equality_gap:.1e}")
print(f"Largest relative gap f=1 vs f=0 at 2 mm: {thick_gap:.3f}")
print("Clean spectra, Z in kohm:")
for target in (1.0, 1e3, 1e4):
    i = np.argmin(np.abs(np.log(freqs / target)))
    for name, s, L in (("f=0, 1 mm", 0.0, 0.1), ("f=1, 1 mm", 1.0, 0.1),
                       ("f=0, 2 mm", 0.0, 0.2), ("f=1, 2 mm", 1.0, 0.2)):
        z = clean[s, L][i] / 1e3
        print(f" {freqs[i]:.0f} Hz, {name}: {z.real:.2f} {z.imag:+.2f}i")
print(f"Fits with {NOISE*100:.1f} % noise per component:")
print("f, L(mm), R1(kohm), R2(kohm), C2(nF), peak2(Hz), eps_app2")
for s in SHARES:
    for L, (r1, c1, r2, c2) in zip(THICKNESSES, fits[s]):
        print(f" {s:.1f}, {L*10:.1f}, {r1/1e3:.1f}, {r2/1e3:.1f}, "
              f"{c2*1e9:.2f}, {1/(2*np.pi*r2*c2):.2f}, "
              f"{c2*L/(EPS0*AREA):.0f}")
for s in SHARES:
    print(f"True f {s:.1f}: from R2 {share_from_r[s]:.3f}, "
          f"from 1/C2 {share_from_c[s]:.3f}")
print(f"Two-thickness electrode extraction error/R2: {extraction_gap:.1e}")
print(f"Grain pitch doubled, R2: f=0 {grain_test[0.0]/1e3:.1f}, "
      f"f=1 {grain_test[1.0]/1e3:.1f} kohm")
print(f"3D brick, largest relative error: {brick_gap*100:.2f} %")
print(f"2 mm disc 1 K warmer (activation {activation:.1f} eV): "
      f"R2 {100*(warmer-1):.2f} %, false f {false_share:.3f}")
print(f"1 pF stray / C1 at 2 mm: {stray*100:.2f} %")
print(f"ac amplitude {amplitude*1e3:.0f} mV; kT/q {kt_ev*1e3:.1f} mV")
print(f"Voltage per boundary {v_boundary*1e3:.3f} mV, "
      f"per contact {v_contact*1e3:.2f} mV")
print(f"Contact field {contact_field/1e3:.3f} kV/cm")
print(f"Apex/R, equal arcs with tau ratio 2: {merged_apex:.4f} (one RC: 0.5)")
print(f"Apex/R, barrier spread {spread*1e3:.0f} meV: {spread_apex:.4f}")
print("all good")
```

Running it gives:

```
Temperature 500 K; area 0.5 cm2
Reference thickness 1.0 mm; boundaries 100
Grain pitch 10 um; boundary 50 nm
Resistivity grain 1.0e+06, boundary 5.0e+08 ohm cm
Permittivity ceramic 170, contact 10
Each contact layer 147.1 nm
Contact resistivity 8.50e+09 ohm cm
Bulk rescaling for f=1: 1.00503
At L0: R1 199.0 kohm, C1 75.64 pF
At L0: R2 500.0 kohm, C2 15.05 nF
Peak frequencies: 10574 Hz and 21.15 Hz
Largest relative spectrum gap at 1 mm: 2.9e-10
Largest relative gap f=1 vs f=0 at 2 mm: 0.358
Clean spectra, Z in kohm:
 1 Hz, f=0, 1 mm: 697.88 -23.61i
 1 Hz, f=1, 1 mm: 697.88 -23.61i
 1 Hz, f=0, 2 mm: 1395.77 -47.22i
 1 Hz, f=1, 2 mm: 896.88 -23.63i
 1000 Hz, f=0, 1 mm: 197.46 -29.22i
 1000 Hz, f=1, 1 mm: 197.46 -29.22i
 1000 Hz, f=0, 2 mm: 394.92 -58.44i
 1000 Hz, f=1, 2 mm: 394.70 -47.88i
 10000 Hz, f=0, 1 mm: 105.05 -100.40i
 10000 Hz, f=1, 1 mm: 105.05 -100.40i
 10000 Hz, f=0, 2 mm: 210.09 -200.81i
 10000 Hz, f=1, 2 mm: 210.09 -199.75i
Fits with 0.5 % noise per component:
f, L(mm), R1(kohm), R2(kohm), C2(nF), peak2(Hz), eps_app2
 0.0, 0.5, 99.1, 249.9, 30.01, 21.22, 33899
 0.0, 1.0, 198.6, 499.6, 15.03, 21.20, 33952
 0.0, 2.0, 397.2, 1004.7, 7.55, 20.98, 34110
 0.4, 0.5, 99.5, 350.5, 21.52, 21.10, 24302
 0.4, 1.0, 199.1, 499.1, 15.05, 21.19, 33989
 0.4, 2.0, 397.8, 798.8, 9.45, 21.09, 42671
 1.0, 0.5, 99.4, 500.7, 15.08, 21.08, 17033
 1.0, 1.0, 199.1, 499.1, 14.96, 21.32, 33789
 1.0, 2.0, 397.8, 499.4, 15.22, 20.94, 68767
True f 0.0: from R2 -0.005, from 1/C2 0.005
True f 0.4: from R2 0.402, from 1/C2 0.403
True f 1.0: from R2 1.001, from 1/C2 1.008
Two-thickness electrode extraction error/R2: 9.5e-11
Grain pitch doubled, R2: f=0 250.0, f=1 500.0 kohm
3D brick, largest relative error: 1.00 %
2 mm disc 1 K warmer (activation 1.0 eV): R2 -4.53 %, false f 0.030
1 pF stray / C1 at 2 mm: 2.64 %
ac amplitude 20 mV; kT/q 43.1 mV
Voltage per boundary 0.143 mV, per contact 7.15 mV
Contact field 0.486 kV/cm
Apex/R, equal arcs with tau ratio 2: 0.4714 (one RC: 0.5)
Apex/R, barrier spread 20 meV: 0.4565
all good
```
